# Johnson's modified Broyden mixing: derivation, Anderson limit and Tikhonov regularization: verification in Python

```python
# Johnson modified Broyden mixing from the weighted least-squares functional
#   E[G] = w0^2 ||G-Ga||_F^2 + ||(S+G Y) W||_F^2 ,  step x+ = x + G F, F = x_out - x.
# S,Y: columns dx_n/|dF_n|, dF_n/|dF_n|; W=diag(w); Ga anchor; G1 initial mixer; U=S+G1 Y;
# beta=(w0^2+W Y^T Y W)^-1; gamma=W beta W Y^T F; r=F-Y gamma; M=-dF/dx; E=Y+M S.
# Claims: x+ = x - S gamma + Ga r; Ga=G1 is Johnson's short formula; Ga=previous G gives
# G=G1-Z W Y^T, Z=(U W+w0^2[Z_old,0])beta; gamma is a Tikhonov solution; w0->0 is Anderson
# (full rank, full history for the recursive anchor); F+ = (1-M G1) r + E gamma + O(step^2).
import numpy as np
from numpy.linalg import norm, inv, solve, lstsq, svd, pinv, eigh, cond
from scipy.constants import physical_constants
from pyscf import gto, scf
scf.hf.MUTE_CHKFILE = True
rng = np.random.default_rng(7)

def secants(X, R):
    dX, dR = np.diff(X, axis=1), np.diff(R, axis=1)
    n = norm(dR, axis=0)
    return dX / n, dR / n
def beta_of(Y, w, w0):
    return inv(w0**2 * np.eye(len(w)) + np.outer(w, w) * (Y.T @ Y))
def gamma_of(Y, F, w, w0):
    if w0 == 0:
        return lstsq(Y, F, rcond=None)[0]
    return w * (beta_of(Y, w, w0) @ (w * (Y.T @ F)))
def johnson_step(S, Y, F, w, w0, G1):
    return G1 @ F - (S + G1 @ Y) @ gamma_of(Y, F, w, w0)
def brute_G(Ga, S, Y, w, w0):  # direct least squares over all entries of G
    N = len(Ga)
    A = np.vstack([w0 * np.eye(N * N), np.kron(np.eye(N), (Y * w).T)])
    b = np.concatenate([w0 * Ga.ravel(), -(S * w).ravel()])
    return lstsq(A, b, rcond=None)[0].reshape(N, N)
def z_update(Z, U, Y, w, w0):
    return (U * w + w0**2 * np.hstack([Z, np.zeros((len(U), 1))])) @ beta_of(Y, w, w0)
def recursive_G(S, Y, w, w0, G1):
    Z = np.zeros((len(S), 0))
    for k in range(1, len(w) + 1):
        Z = z_update(Z, S[:, :k] + G1 @ Y[:, :k], Y[:, :k], w[:k], w0)
    return G1 - Z @ (Y * w).T
def anderson_x(X, R, G1):  # constrained minimisation by a Lagrange multiplier
    k = X.shape[1]
    B = np.ones((k + 1, k + 1)); B[:k, :k] = R.T @ R; B[k, k] = 0
    rhs = np.zeros(k + 1); rhs[k] = 1
    return (X + G1 @ R) @ solve(B, rhs)[:k]
def spd(n):
    T = rng.normal(size=(n, n))
    return 0.5 * np.eye(n) + T @ T.T / (4 * n)

# generic (nonlinear) data
N, m = 8, 4
X, R, G1 = rng.normal(size=(N, m + 1)), rng.normal(size=(N, m + 1)), spd(N)
S, Y = secants(X, R); F, x = R[:, -1], X[:, -1]; U = S + G1 @ Y
w = np.array([1.0, 1.5, 2.0, 0.7]); w0 = 0.3
b = beta_of(Y, w, w0); g = gamma_of(Y, F, w, w0); r = F - Y @ g
G = brute_G(G1, S, Y, w, w0)
assert norm(G - (G1 - (U * w) @ b @ (Y * w).T)) < 1e-10
assert norm(G @ F - johnson_step(S, Y, F, w, w0, G1)) < 1e-10
assert norm(S + G @ Y - w0**2 * ((U * w) @ b) / w) < 1e-10
g_tik = lstsq(np.vstack([Y, w0 * np.diag(1 / w)]), np.r_[F, np.zeros(m)], rcond=None)[0]
assert norm(g - g_tik) < 1e-10 and norm(Y.T @ r - w0**2 * g_tik / w**2) < 1e-10
Pf, sig, Qt = svd(Y * w); phi = sig**2 / (sig**2 + w0**2); P = Pf[:, :m]
assert norm(G @ P - (G1 @ P * (1 - phi) - (S * w) @ Qt.T * phi / sig)) < 1e-10
assert norm((G - G1) @ Pf[:, m:]) < 1e-10
assert abs(cond(b) / ((sig[0]**2 + w0**2) / (sig[-1]**2 + w0**2)) - 1) < 1e-10
assert norm(brute_G(G1, S, Y, w, 1e4) - G1) < 1e-5
for s_w0 in (0.5 * sig[-1], sig[-1], 2 * sig[-1]):  # bound, saturated at w0 = sigma
    val = norm(gamma_of(Y, P[:, -1], w, s_w0) / w) * 2 * s_w0
    assert val <= 1 + 1e-10 and (abs(val - 1) < 1e-10) == (s_w0 == sig[-1])
Gr = G1.copy()
for k in range(1, m + 1):
    Gold, Gr = Gr, brute_G(Gr, S[:, :k], Y[:, :k], w[:k], w0)
assert norm(Gr - recursive_G(S, Y, w, w0, G1)) < 1e-9
assert norm(Gr @ F - (-S @ g + Gold @ r)) < 1e-9
assert norm((Gr - G) @ F) > 1e-4
xA = anderson_x(X, R, G1); gA = gamma_of(Y, F, w, 0)
assert norm(x + G @ F - xA - w0**2 * (U * w) @ b @ (gA / w)) < 1e-9
print(f"random data N={N} m={m}, all dimensionless; sigma(YW) =", np.round(sig, 4))
print(f"w0=0.3: |recursive-fixed step| = {norm((Gr - G) @ F):.4e}")
for ww in (w, np.ones(m)):
    ef = [norm(x + johnson_step(S, Y, F, ww, t, G1) - xA) for t in (1e-3, 1e-4)]
    er = [norm(x + recursive_G(S, Y, ww, t, G1) @ F - xA) for t in (1e-3, 1e-4)]
    assert abs(ef[0] / ef[1] - 100) < 1 and abs(er[0] / er[1] - 100) < 1 and max(ef[1], er[1]) < 1e-4
    print(f"w={ww}: |x-xAnderson| at w0=1e-3,1e-4")
    print(f"  fixed {ef[0]:.3e} {ef[1]:.3e}  recursive {er[0]:.3e} {er[1]:.3e}")
Gb, Gw = G1.copy(), G1.copy()  # window 1, recursive anchor: Broyden second method
for k in range(m):
    Gb = Gb - np.outer(S[:, k] + Gb @ Y[:, k], Y[:, k])
    Gw = brute_G(Gw, S[:, k:k + 1], Y[:, k:k + 1], np.ones(1), 1e-4)
d1, dm = norm(x + Gw @ F - anderson_x(X[:, -2:], R[:, -2:], G1)), norm(x + Gw @ F - xA)
assert norm(Gb - Gw) < 1e-5 and d1 > 1e-2 and dm > 1e-2
print(f"window-1 recursive limit: distance to Anderson depth 1 = {d1:.4f}, depth {m} = {dm:.4f}")

# rank-deficient history, m > N
X3, R3, G3, M3 = rng.normal(size=(3, 6)), rng.normal(size=(3, 6)), spd(3), spd(3)
wa, wb = np.ones(5), np.array([1., 2., 3., .5, 1.5])
S3, Y3 = secants(X3, R3)
assert norm(gamma_of(Y3, R3[:, -1], wb, 1e-4) - wb * (pinv(Y3 * wb) @ R3[:, -1])) < 1e-4
dn = norm(johnson_step(S3, Y3, R3[:, -1], wa, 1e-4, G3) - johnson_step(S3, Y3, R3[:, -1], wb, 1e-4, G3))
RL = -M3 @ X3; SL, YL = secants(X3, RL)
dl = max(norm(johnson_step(SL, YL, RL[:, -1], q, 1e-4, G3) + X3[:, -1]) for q in (wa, wb))
assert dn > 1e-2 and dl < 1e-4
print(f"rank-deficient: weight dependence nonlinear {dn:.4f}; linear data, error vs Newton {dl:.1e}")

# linear map with noisy stored residuals: exact bias + inconsistency split
M = spd(N); noise = 0.05 * rng.normal(size=(N, m + 1)); noise[:, -1] = 0
Rn = -M @ X + noise; Sn, Yn = secants(X, Rn); Fn = Rn[:, -1]
En = np.diff(noise, axis=1) / norm(np.diff(Rn, axis=1), axis=0)
gn = gamma_of(Yn, Fn, w, w0); rn = Fn - Yn @ gn
assert norm(-M @ (x + brute_G(G1, Sn, Yn, w, w0) @ Fn) - (rn - M @ G1 @ rn + En @ gn)) < 1e-10
assert norm(En @ gn) <= norm(En * w, 2) * norm(Fn) / (2 * w0)

# 2x2 model, map F(x) = F2 - M2 x, current point x = 0
eps = 1e-3; M2 = np.diag([1., .5]); F2 = np.ones(2)
Yc = np.array([[1., 1.], [0., eps]]); E2 = np.array([[0., 0.], [0., -0.9 * eps]])
n2 = norm(Yc + E2, axis=0); S2, Y2 = -inv(M2) @ Yc / n2, (Yc + E2) / n2
print(f"2x2 model: M=diag{tuple(map(float, np.diag(M2)))}, alpha=1, eps={eps}, |F|={norm(F2):.4f}")
print("  sigma(Y) = " + " ".join(f"{s:.4e}" for s in svd(Y2)[1]))
new2 = {}
for t in (0, 1e-2):
    g2 = gamma_of(Y2, F2, np.ones(2), t)
    new2[t] = norm(F2 - M2 @ johnson_step(S2, Y2, F2, np.ones(2), t, np.eye(2)))
    clean = norm(F2 - M2 @ johnson_step(S2, Yc / n2, F2, np.ones(2), t, np.eye(2)))
    print(f"  w0={t}: gamma=({g2[0]:.4f},{g2[1]:.4f}) |F+|={new2[t]:.4f}; with E=0 |F+|={clean:.4f}")
    if t == 0:
        assert clean < 1e-8
assert new2[0] > 8.9 and new2[1e-2] < 0.51

# NH3, RHF/6-31G, x = density matrix in the Loewdin basis
rNH, ang, alpha, tol = 1.01, 107.0, 0.5, 1e-8
rho = 2 * rNH * np.sin(np.radians(ang / 2)) / np.sqrt(3); z = np.sqrt(rNH**2 - rho**2)
atoms = [("N", (0, 0, 0))] + [("H", (rho * np.cos(p), rho * np.sin(p), -z))
                              for p in 2 * np.pi * np.arange(3) / 3]
mol = gto.M(atom=atoms, basis="6-31g", verbose=0)
mf = scf.RHF(mol); mf.chkfile = None; mf.conv_tol = 1e-12
D_guess = mf.get_init_guess(key="minao"); E_ref = mf.kernel(); assert mf.converged
nb, nocc = mol.nao, mol.nelectron // 2
se, sv = eigh(mol.intor("int1e_ovlp")); Xo = sv / np.sqrt(se) @ sv.T; Xi = inv(Xo)
h, eri = mf.get_hcore(), mol.intor("int2e")
Kern = (eri - 0.5 * eri.transpose(0, 2, 1, 3)).reshape(nb * nb, nb * nb)
def fock(v):
    D = Xo @ v.reshape(nb, nb) @ Xo
    f = h + (Kern @ D.ravel()).reshape(nb, nb)
    return D, 0.5 * (f + f.T)
def resid(v):
    C = eigh(Xo @ fock(v)[1] @ Xo)[1][:, :nocc]
    return (2 * C @ C.T).ravel() - v
def energy(v):
    D, f = fock(v)
    return 0.5 * np.sum(D * (h + f)) + mol.energy_nuc()
xg = (Xi @ D_guess @ Xi).ravel(); x0 = xg + resid(xg)
def run(kind, t):
    xs, fs, v, Z = [], [], x0.copy(), np.zeros((nb * nb, 0))
    for it in range(1, 400):
        f = resid(v)
        if norm(f) < tol:
            return it, energy(v + f)
        xs.append(v); fs.append(f); step = alpha * f
        if kind != "linear" and it > 1:
            s_, y_ = secants(np.array(xs).T, np.array(fs).T); one = np.ones(it - 1)
            if kind == "fixed":
                step = step - (s_ + alpha * y_) @ gamma_of(y_, f, one, t)
            else:
                Z = z_update(Z, s_ + alpha * y_, y_, one, t); step = step - Z @ (y_.T @ f)
        v = v + step
    raise AssertionError("no convergence")
eV = physical_constants["Hartree energy in eV"][0]
print(f"NH3 RHF/6-31G: r={rNH} Angstrom, HNH={ang} deg, nao={nb}, N={nb*nb}, alpha={alpha}")
print(f"reference E = {E_ref:.8f} Hartree = {E_ref*eV:.4f} eV; |F0| = {norm(resid(x0)):.4f} electrons")
print(f"map evaluations to |F|<{tol} electrons, full history, w_n=1:")
for kind, t in [("linear", 0), ("fixed", 0), ("fixed", 1e-2), ("fixed", .1), ("fixed", 1.),
                ("recursive", 1e-2), ("recursive", .1), ("recursive", 1.)]:
    it, e = run(kind, t)
    assert abs(e - E_ref) < 1e-8
    print(f"  {kind:9s} w0={t}: {it}  E-Eref={e - E_ref:.1e} Hartree")
xs = [x0]
for k in range(6):
    xs.append(xs[-1] + alpha * resid(xs[-1]))
Xh = np.array(xs).T; Rh = np.array([resid(v) for v in xs]).T; Ga = alpha * np.eye(nb * nb)
s3, y3 = secants(Xh[:, :4], Rh[:, :4]); st3 = johnson_step(s3, y3, Rh[:, 3], np.ones(3), 1e-7, Ga)
assert norm(Xh[:, 3] + st3 - anderson_x(Xh[:, :4], Rh[:, :4], Ga)) < 1e-6 * norm(st3)
Sh, Yh = secants(Xh, Rh); xc, Fc, one = Xh[:, -1], Rh[:, -1], np.ones(6)
def M_times(v, hh=5e-5):
    u = v / norm(v)
    return -(resid(xc + hh * u) - resid(xc - hh * u)) / (2 * hh) * norm(v)
Eh = Yh + np.array([M_times(c) for c in Sh.T]).T; sh = svd(Yh, compute_uv=False)
print(f"history of 6 linear steps: |F| = {norm(Fc):.4e} electrons")
print("sigma(Y) = " + " ".join(f"{s:.2e}" for s in sh))
print("phi(w0=0.01) = " + " ".join(f"{s*s/(s*s+1e-4):.3e}" for s in sh))
print("|E column| = " + " ".join(f"{s:.2e}" for s in norm(Eh, axis=0)))
eta = 1e-4; T = rng.normal(size=(7, nb, nb)); T = (T + T.transpose(0, 2, 1)).reshape(7, -1).T
Rz = Rh + eta * T / norm(T, axis=0); Sz, Yz = secants(Xh, Rz)
print(f"noise norm per stored residual = {eta} electrons; noisy sigma_min = {svd(Yz, compute_uv=False)[-1]:.2e}")
print("w0 |gamma| |r| |bias| |E gamma| |F+| noisy|F+|  (electrons)")
last = (np.inf, 0.0)
for t in (0, 1e-4, 1e-3, 1e-2, 1e-1, 1.0):
    gh = gamma_of(Yh, Fc, one, t); rh = Fc - Yh @ gh; d = -Sh @ gh + alpha * rh
    bias = rh - alpha * M_times(rh); pred = bias + Eh @ gh
    rem = [norm(resid(xc + c * d) - Fc - c * (pred - Fc)) for c in (0.4, 0.2)]
    assert 3.5 < rem[0] / rem[1] < 4.5  # remainder is quadratic in the step
    assert norm(gh) <= last[0] * (1 + 1e-6) and norm(rh) >= last[1] * (1 - 1e-6)
    last = (norm(gh), norm(rh))
    if t > 0:
        assert norm(gh) <= norm(Fc) / (2 * t)
    fz = norm(resid(xc + johnson_step(Sz, Yz, Rz[:, -1], one, t, Ga)))
    print(f"{t:.0e} {norm(gh):.2e} {norm(rh):.2e} {norm(bias):.2e} {norm(Eh @ gh):.2e} "
          f"{norm(resid(xc + d)):.2e} {fz:.2e}")
print(f"simple mixing step: |F+| = {norm(resid(xc + alpha * Fc)):.2e} electrons")
print("success")
```

Printed output:

```
random data N=8 m=4, all dimensionless; sigma(YW) = [2.0668 1.706  0.671  0.3281]
w0=0.3: |recursive-fixed step| = 2.1000e-01
w=[1.  1.5 2.  0.7]: |x-xAnderson| at w0=1e-3,1e-4
  fixed 2.304e-05 2.304e-07  recursive 1.612e-05 1.612e-07
w=[1. 1. 1. 1.]: |x-xAnderson| at w0=1e-3,1e-4
  fixed 2.574e-05 2.574e-07  recursive 1.336e-05 1.336e-07
window-1 recursive limit: distance to Anderson depth 1 = 1.7753, depth 4 = 1.3660
rank-deficient: weight dependence nonlinear 0.5461; linear data, error vs Newton 4.8e-08
2x2 model: M=diag(1.0, 0.5), alpha=1, eps=0.001, |F|=1.4142
  sigma(Y) = 1.4142e+00 7.0711e-05
  w0=0: gamma=(-9999.0000,10000.0001) |F+|=9.0000; with E=0 |F+|=0.0000
  w0=0.01: gamma=(0.0001,0.9999) |F+|=0.4991; with E=0 |F+|=0.4973
NH3 RHF/6-31G: r=1.01 Angstrom, HNH=107.0 deg, nao=15, N=225, alpha=0.5
reference E = -56.16140305 Hartree = -1528.2296 eV; |F0| = 0.1836 electrons
map evaluations to |F|<1e-08 electrons, full history, w_n=1:
  linear    w0=0: 55  E-Eref=1.1e-13 Hartree
  fixed     w0=0: 13  E-Eref=1.1e-13 Hartree
  fixed     w0=0.01: 13  E-Eref=9.9e-14 Hartree
  fixed     w0=0.1: 15  E-Eref=1.3e-13 Hartree
  fixed     w0=1.0: 21  E-Eref=1.1e-13 Hartree
  recursive w0=0.01: 13  E-Eref=1.3e-13 Hartree
  recursive w0=0.1: 15  E-Eref=1.7e-13 Hartree
  recursive w0=1.0: 20  E-Eref=1.6e-13 Hartree
history of 6 linear steps: |F| = 9.9965e-03 electrons
sigma(Y) = 2.28e+00 8.82e-01 1.91e-01 7.11e-03 8.94e-04 4.20e-05
phi(w0=0.01) = 1.000e+00 9.999e-01 9.973e-01 3.355e-01 7.935e-03 1.764e-05
|E column| = 1.34e-02 8.01e-03 4.86e-03 3.07e-03 1.76e-03 5.99e-04
noise norm per stored residual = 0.0001 electrons; noisy sigma_min = 7.29e-03
w0 |gamma| |r| |bias| |E gamma| |F+| noisy|F+|  (electrons)
0e+00 1.41e+00 3.96e-05 2.37e-05 2.44e-05 2.05e-05 4.71e-04
1e-04 2.79e-01 6.37e-05 3.94e-05 3.01e-05 4.20e-05 4.71e-04
1e-03 1.17e-01 1.07e-04 6.33e-05 6.77e-05 7.07e-05 4.71e-04
1e-02 3.86e-02 4.60e-04 2.88e-04 3.38e-05 2.94e-04 4.62e-04
1e-01 1.88e-02 1.15e-03 8.06e-04 1.88e-05 8.03e-04 8.39e-04
1e+00 3.65e-03 4.97e-03 3.69e-03 1.37e-05 3.68e-03 3.69e-03
simple mixing step: |F+| = 7.02e-03 electrons
success
```
